**Modulation doping of a monolayer: equilibrium density and neglected effects**

The program evaluates $n=NW$ with $W=-d+\sqrt{d^2+2\varepsilon\Delta/(e^2N)}$. Here $n$ is the monolayer electron density, $N$ the net donor density, $W$ the depleted thickness, $d$ the spacer thickness, $\varepsilon$ the permittivity and $\Delta$ the initial donor-to-band offset. For the stated inputs it finds $W=3.807$ nm and $n=3.807\times10^{12}\ \mathrm{cm^{-2}}$. A bounded energy minimization over donor planes asserts the density, the sharp depletion edge, the spacer-free and heavily doped cases, and complete emptying of a thin barrier. Further assertions cover the potential drop, the sensitivity to $\Delta$, and the low-temperature limit with and without band filling. At 300 K, with 10% compensation, the combined thermal changes lower the density by 0.6% relative to the formula. The output also sizes the sheet-charge position, donor discreteness, spacer field and electron-transfer times; the last are only illustrative values for assumed deep donors. The tunnelling times depend exponentially on the assumed barrier depth and mass, so even their order of magnitude is uncertain. The emission times count only escape over the top of the bent band; tunnelling through it would shorten them.

## Program and output

```python
"""Modulation doping of a monolayer by a donor-doped barrier.

Result under test: n = N*W, W = -d + sqrt(d^2 + 2*eps*Delta/(e^2*N)).
N: net donor density; d: undoped spacer; eps: permittivity;
Delta: donor level minus monolayer band edge before charge transfer;
W: depleted barrier thickness; n: electron density of the monolayer.
Internal units: nm, eV, volt, elementary charge. Thus eps/e is in 1/(V nm).
Band filling is neglected in the main result and restored in the checks.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, lsq_linear

N = 1e19 * 1e-21          # nm^-3
eps_r, d, Delta = 4.0, 1.0, 0.5
eps = eps_r * sc.epsilon_0 / sc.e * 1e-9
CM2 = 1e14                # nm^-2 to cm^-2
kB = sc.k / sc.e


def width(doping, spacer, offset):
    return -spacer + np.sqrt(spacer**2 + 2 * eps * offset / doping)


W = width(N, d, Delta)
n = N * W
field = n / eps           # V/nm


def minimum_energy(doping, spacer, offset, thickness, planes):
    """Minimize field energy minus transfer gain over plane ionizations."""
    h = thickness / planes
    gaps = np.full(planes, h)
    gaps[0] = spacer + h / 2
    # The field in each gap comes from all ionized planes beyond it.
    matrix = np.triu(np.ones((planes, planes))) * doping * h
    matrix *= np.sqrt(gaps)[:, None]
    target = np.zeros(planes)
    target[0] = eps * offset / np.sqrt(gaps[0])
    fit = lsq_linear(matrix, target, bounds=(0, 1), method="bvls",
                     tol=1e-12, max_iter=5000)
    assert fit.success
    depth = (np.arange(planes) + 0.5) * h
    return doping * h * fit.x.sum(), depth, fit.x


# Energy minimization: density, abrupt edge, heavy doping, thin barrier
n_min, depth, ionized = minimum_energy(N, d, Delta, 8.0, 80)
assert abs(n_min / n - 1) < 1e-3       # finite plane spacing
assert np.all(ionized[depth < W - 0.1] > 0.999)
assert np.all(ionized[depth > W + 0.1] < 0.001)
N_heavy = 1.0
n_heavy = N_heavy * width(N_heavy, d, Delta)
n_heavy_min = minimum_energy(N_heavy, d, Delta, 0.3, 60)[0]
assert abs(n_heavy_min / n_heavy - 1) < 1e-3
thin = 2.0
n_thin = minimum_energy(N, d, Delta, thin, 40)[0]
assert thin < W and abs(n_thin / (N * thin) - 1) < 1e-6

# Potential drop from the dipole moment of the donor charge
drop = quad(lambda z: z * N / eps, d, d + W)[0]
assert abs(drop - Delta) < 1e-9

# Limits of no spacer and very heavy doping
n_no_spacer = np.sqrt(2 * eps * Delta * N)
n_ceiling = eps * Delta / d
n_touch = minimum_energy(N, 0.0, Delta, 8.0, 80)[0]
assert abs(n_touch / n_no_spacer - 1) < 2e-3
assert abs(1e4 * width(1e4, d, Delta) / n_ceiling - 1) < 1e-3

# Sensitivity to the donor offset
slope = eps / (d + W)
step = 1e-4
slope_num = N * (width(N, d, Delta + step)
                 - width(N, d, Delta - step)) / (2 * step)
assert abs(slope_num / slope - 1) < 1e-6

# Rough MoS2-like band: effective mass and spin-valley degeneracy
mass, degeneracy, T, comp = 0.5, 4, 300.0, 0.1
dos = degeneracy * mass * sc.m_e / (2 * np.pi * sc.hbar**2) * sc.e * 1e-18
extra = eps / dos
n_cold = N * width(N, d + extra, Delta)


def thermal_density(temp, states):
    """Poisson first integral with compensated donors and a 2D band."""
    kt = kB * temp
    donors = N / (1 - comp)
    acceptors = comp * donors
    bulk = -kt * np.log((1 / comp - 1) / 2)

    def sheet_field_density(u):
        gain = donors * kt * (np.logaddexp(np.log(2), u / kt)
                              - np.logaddexp(np.log(2), bulk / kt))
        area = gain - acceptors * (u - bulk)
        return np.sqrt(max(0.0, 2 * eps * area))

    def mismatch(u):
        density = sheet_field_density(u)
        edge = u + density * d / eps - Delta
        return states * kt * np.logaddexp(0, -edge / kt) - density

    u = brentq(mismatch, bulk, 2.0, xtol=1e-13)
    return sheet_field_density(u)


assert abs(thermal_density(1.0, 1e4 * dos) / n - 1) < 2e-3   # 1 K residue
assert abs(thermal_density(1.0, dos) / n_cold - 1) < 2e-3    # 1 K residue
n_full = thermal_density(T, dos)
kt = kB * T


def fermi_above_edge(density):
    return kt * np.log(np.expm1(density / (dos * kt)))


n_band = brentq(lambda x: x - N * width(N, d, Delta - fermi_above_edge(x)),
                0.2 * n, 2 * n)
assert abs(n_full / n - 1) < 0.15

# Finite depth of the sheet charge, and random discrete donors
centroid = 0.3
n_centroid = N * width(N, d + centroid, Delta)
spacing = N**(-1 / 3)
coulomb = 1 / (4 * np.pi * eps * spacing)
compress = dos * (-np.expm1(-n / (dos * kt)))
screen = compress / (2 * eps)
variance = quad(lambda q: N / (4 * np.pi) / (2 * eps * (q + screen))**2
                * (np.exp(-2 * q * d) - np.exp(-2 * q * (d + W))),
                0, np.inf)[0]
assert spacing > W

# Electron exchange: rough barrier depth and tunnelling mass
binding, tunnel_mass, breakdown, T_hot = 2.0, 0.5, 10.0, 800.0
wave = np.sqrt(2 * tunnel_mass * sc.m_e * sc.e) / sc.hbar * 1e-9
attempt = binding * sc.e / sc.h


def band_rise(z):
    """Electron energy at distance z from the sheet, above the bulk."""
    if z < d:
        return Delta - field * z
    return N * (d + W - z)**2 / (2 * eps)


def log_tunnel_time(z0):
    pts = [d] if z0 > d else None
    action = quad(lambda z: 2 * wave * np.sqrt(
        binding + band_rise(z) - band_rise(z0)), 0, z0, points=pts)[0]
    return (action - np.log(attempt)) / np.log(10)


def log_emission_time(temp):
    return ((binding + Delta) / (kB * temp) - np.log(attempt)) / np.log(10)


assert abs(band_rise(d - 1e-10) - band_rise(d)) < 1e-8


def show(label, value, unit="", form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


def density(label, value):
    show(label, value * CM2, "cm^-2", ".3e")


show("Net donor density N", N * 1e21, "cm^-3", ".1e")
show("Relative permittivity", eps_r, "", ".1f")
show("Spacer d", d, "nm", ".1f")
show("Donor-to-band offset Delta", Delta, "eV", ".2f")
show("Permittivity over e", eps, "1/(V nm)", ".4f")
show("Length squared 2 eps Delta/(e^2 N)", 2 * eps * Delta / N, "nm^2")
show("Depletion width W", W, "nm")
density("Monolayer density n, formula", n)
density("Monolayer density, energy minimum", n_min)
show("Spacer field", field * 10, "MV/cm")
show("Spacer voltage drop", field * d, "V")
show("Depletion voltage drop", field * W / 2, "V")
density("Density without spacer", n_no_spacer)
density("Heavy-doping ceiling", n_ceiling)
show("Heavy-doping test N", N_heavy * 1e21, "cm^-3", ".1e")
density("Heavy-doping test density", n_heavy)
show("Thin-barrier test thickness", thin, "nm", ".1f")
density("Thin-barrier density", n_thin)
show("Sensitivity dn/dDelta", slope * CM2, "cm^-2/eV", ".3e")
show("Rough band mass", mass, "electron masses", ".2f")
show("Spin-valley degeneracy", degeneracy, "", "d")
show("Density of states", dos * CM2, "cm^-2/eV", ".3e")
show("Zero-temperature filling energy n/D", 1e3 * n / dos, "meV", ".1f")
show("Band-filling spacer length", extra, "nm")
density("Density with filling at 0 K", n_cold)
show("Temperature of use", T, "K", ".0f")
show("Fermi level minus band edge, warm sheet",
     1e3 * fermi_above_edge(n_band), "meV", ".1f")
density("Density, warm sheet and pinned donors", n_band)
show("Compensation ratio", comp, "", ".2f")
density("Density, warm sheet and warm donors", n_full)
show("Change from both thermal effects", 100 * (n_full / n - 1), "%", ".1f")
show("Extra sheet-charge distance", centroid, "nm", ".1f")
density("Density with extra distance", n_centroid)
show("Change from extra distance", 100 * (n_centroid / n - 1), "%", ".1f")
show("Mean donor spacing N^(-1/3)", spacing, "nm", ".2f")
show("Coulomb energy at donor spacing", 1e3 * coulomb, "meV", ".0f")
show("Density scale of that energy / n", 100 * slope * coulomb / n, "%", ".1f")
show("Screened rms sheet fluctuation", 1e3 * np.sqrt(variance), "meV", ".1f")
show("Rough breakdown field", breakdown, "MV/cm", ".0f")
show("Spacer field / breakdown field", field * 10 / breakdown, "", ".2f")
show("Rough donor depth below barrier edge", binding, "eV", ".1f")
show("Rough tunnelling mass", tunnel_mass, "electron masses", ".2f")
show("log10 tunnel time/s, nearest donor", log_tunnel_time(d), "", ".1f")
show("log10 tunnel time/s, edge donor", log_tunnel_time(d + W), "", ".1f")
show("log10 over-barrier emission time/s at 300 K", log_emission_time(T), "", ".1f")
show("Hot-step temperature", T_hot, "K", ".0f")
show("log10 over-barrier emission time/s, hot step", log_emission_time(T_hot), "", ".1f")
print("done: every assertion held")
```

Output:

```
Net donor density N: 1.0e+19 cm^-3
Relative permittivity: 4.0
Spacer d: 1.0 nm
Donor-to-band offset Delta: 0.50 eV
Permittivity over e: 0.2211 1/(V nm)
Length squared 2 eps Delta/(e^2 N): 22.105 nm^2
Depletion width W: 3.807 nm
Monolayer density n, formula: 3.807e+12 cm^-2
Monolayer density, energy minimum: 3.807e+12 cm^-2
Spacer field: 1.722 MV/cm
Spacer voltage drop: 0.172 V
Depletion voltage drop: 0.328 V
Density without spacer: 4.702e+12 cm^-2
Heavy-doping ceiling: 1.105e+13 cm^-2
Heavy-doping test N: 1.0e+21 cm^-3
Heavy-doping test density: 1.050e+13 cm^-2
Thin-barrier test thickness: 2.0 nm
Thin-barrier density: 2.000e+12 cm^-2
Sensitivity dn/dDelta: 4.599e+12 cm^-2/eV
Rough band mass: 0.50 electron masses
Spin-valley degeneracy: 4
Density of states: 4.177e+14 cm^-2/eV
Zero-temperature filling energy n/D: 9.1 meV
Band-filling spacer length: 0.053 nm
Density with filling at 0 K: 3.765e+12 cm^-2
Temperature of use: 300 K
Fermi level minus band edge, warm sheet: -21.5 meV
Density, warm sheet and pinned donors: 3.905e+12 cm^-2
Compensation ratio: 0.10
Density, warm sheet and warm donors: 3.785e+12 cm^-2
Change from both thermal effects: -0.6 %
Extra sheet-charge distance: 0.3 nm
Density with extra distance: 3.578e+12 cm^-2
Change from extra distance: -6.0 %
Mean donor spacing N^(-1/3): 4.64 nm
Coulomb energy at donor spacing: 78 meV
Density scale of that energy / n: 9.4 %
Screened rms sheet fluctuation: 12.1 meV
Rough breakdown field: 10 MV/cm
Spacer field / breakdown field: 0.17
Rough donor depth below barrier edge: 2.0 eV
Rough tunnelling mass: 0.50 electron masses
log10 tunnel time/s, nearest donor: -10.1
log10 tunnel time/s, edge donor: 7.6
log10 over-barrier emission time/s at 300 K: 27.3
Hot-step temperature: 800 K
log10 over-barrier emission time/s, hot step: 1.1
done: every assertion held
```
